# Impulsive and Step-like Driving of Coherent Phonons by Light: a program that tests the result

```python
"""Coherent phonons launched by a light pulse: sine, cosine and mixed motion.

Result under test: after a weak pulse E = Re[A(t) exp(-i w t)] an undamped
classical mode u (mass M, frequency Omega) moves as
    u = shift + [Re F sin(Omega t) - Im F cos(Omega t)] / (M Omega),
    F = (1/4) int dnu/(2 pi) Pi(w+nu, w+nu-Omega) A(nu) conj(A(nu-Omega)),
    Pi(w, w-Omega) = g [alpha(w) - conj(alpha(w-Omega))] / (Omega + i kappa).
alpha: near-resonant (rotating-wave) polarizability of two-level absorbers
with gap (eps - g u);
g: coupling; kappa: decay rate of the excited population.
For kappa = 0 and smooth alpha: Pi = g [d Re(alpha)/dw + 2i Im(alpha)/Omega].
Internal units: eV, angstrom, elementary charge, hbar = 1 (time in 1/eV).
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import wofz

BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
FS = const.hbar / const.e * 1e15           # one 1/eV of time, in fs

OMEGA = 0.02                               # phonon energy, eV
MASS_ME = 50000.0                          # mode mass, electron masses
MASS = MASS_ME / (HARTREE * BOHR**2)       # mode mass, 1/(eV angstrom^2)
COUPLING = 1.0                             # g, eV/angstrom
DIPOLE = 1.0                               # e angstrom
GAP = 3.0                                  # mean gap, eV
SPREAD = 0.1                               # standard deviation of gaps, eV
PEAK = 0.002                               # peak field, V/angstrom
WIDTH = 20.0                               # intensity std deviation, 1/eV
LASERS = np.array([2.5, 2.7, 3.0])         # photon energies, eV


def harmonic_fit(times, values, decay=0.0):
    """Coefficients of exp(-decay t), cos(Omega t), sin(Omega t)."""
    basis = np.column_stack([np.exp(-decay * times),
                             np.cos(OMEGA * times), np.sin(OMEGA * times)])
    return np.linalg.lstsq(basis, values, rcond=None)[0]


def integrate_oscillator(force, start, times, damping=0.0):
    """Numerical motion of a unit-mass oscillator that starts at rest."""
    def rates(t, y):
        return [y[1], force(t) - 2 * damping * y[1] - OMEGA**2 * y[0]]
    run = solve_ivp(rates, (start, times[-1]), [0.0, 0.0], t_eval=times,
                    method="DOP853", rtol=1e-9, atol=1e-11, max_step=0.5)
    assert run.success
    return run.y[0]


def gaussian_alpha(w):
    """Polarizability averaged over the Gaussian spread of gaps."""
    z = (w - GAP) / (math.sqrt(2) * SPREAD)
    return DIPOLE**2 * 1j * math.sqrt(math.pi / 2) / SPREAD * wofz(z)


def gaussian_alpha_slope(w):
    """Frequency derivative of gaussian_alpha."""
    z = (w - GAP) / (math.sqrt(2) * SPREAD)
    slope = -2 * z * wofz(z) + 2j / math.sqrt(math.pi)
    return DIPOLE**2 * 1j * math.sqrt(math.pi) / (2 * SPREAD**2) * slope


def local_pi(w, omega):
    """Force susceptibility for alpha smooth on the scale of omega."""
    return COUPLING * (gaussian_alpha_slope(w).real
                       + 2j * gaussian_alpha(w).imag / omega)


def pi_kernel(alpha, w, omega, decay):
    """Two-frequency force susceptibility Pi(w, w-omega)."""
    return (COUPLING * (alpha(w) - np.conj(alpha(w - omega)))
            / (omega + 1j * decay))


def field_spectrum(nu, width):
    return PEAK * 2 * width * math.sqrt(math.pi) * np.exp(-(width * nu)**2)


def spectral_force(alpha, laser, omega, width, decay=0.0):
    """Fourier component of the force at the phonon frequency."""
    nu = omega / 2 + np.linspace(-4.5, 4.5, 1801) / width
    product = field_spectrum(nu, width) * field_spectrum(nu - omega, width)
    kernel = pi_kernel(alpha, laser + nu, omega, decay)
    return np.sum(product * kernel) * (nu[1] - nu[0]) / (8 * math.pi)


def pulse_factor(omega, width):
    """Fourier component of |A|^2 at omega, divided by four."""
    return (PEAK**2 * math.sqrt(2 * math.pi) * width
            * math.exp(-(omega * width)**2 / 2) / 4)


# --- damped oscillator under an impulse, a step and a decaying step ---------
damping = 0.002
omega_d = math.sqrt(OMEGA**2 - damping**2)
times = np.linspace(20.0, 600.0, 300)
numeric = integrate_oscillator(
    lambda t: math.exp(-t * t / 2) / math.sqrt(2 * math.pi), -8.0, times, damping)
formula = np.exp(-damping * times) * np.sin(omega_d * times) / omega_d
# the numerical impulse has a finite width, an error of order 2e-4
assert np.max(abs(numeric - formula)) < 1e-3 / OMEGA

times = np.linspace(0.0, 600.0, 300)
numeric = integrate_oscillator(lambda t: 1.0, 0.0, times, damping)
formula = (1 - np.exp(-damping * times) * (np.cos(omega_d * times)
           + damping / omega_d * np.sin(omega_d * times))) / OMEGA**2
assert np.max(abs(numeric - formula)) < 1e-6 / OMEGA**2

KAPPA = 0.005                              # decay rate of the force, eV
numeric = integrate_oscillator(lambda t: math.exp(-KAPPA * t), 0.0, times, damping)
formula = (np.exp(-KAPPA * times) - np.exp(-damping * times)
           * (np.cos(omega_d * times)
              + (damping - KAPPA) / omega_d * np.sin(omega_d * times)))
formula /= OMEGA**2 - 2 * damping * KAPPA + KAPPA**2
assert np.max(abs(numeric - formula)) < 1e-6 / OMEGA**2

numeric = integrate_oscillator(lambda t: math.exp(-KAPPA * t), 0.0, times)
_, c_decay, s_decay = harmonic_fit(times, numeric, KAPPA)
phase_decay = math.degrees(math.atan2(-c_decay, s_decay))
assert abs(phase_decay - math.degrees(math.atan(OMEGA / KAPPA))) < 1e-3

# --- Gaussian kick and a step rising as its integral: equal weakening -------
reduction = math.exp(-(OMEGA * WIDTH)**2 / 2)
after = np.linspace(8 * WIDTH, 8 * WIDTH + 2 * math.pi / OMEGA, 300)
kick = integrate_oscillator(
    lambda t: math.exp(-t * t / (2 * WIDTH**2)) / (WIDTH * math.sqrt(2 * math.pi)),
    -8 * WIDTH, after)
rise = integrate_oscillator(
    lambda t: 0.5 * (1 + math.erf(t / (WIDTH * math.sqrt(2)))), -8 * WIDTH, after)
kick_fit = harmonic_fit(after, kick) * OMEGA
rise_fit = harmonic_fit(after, rise) * OMEGA**2
assert np.allclose(kick_fit, [0, 0, reduction], atol=1e-5)
assert np.allclose(rise_fit, [1, -reduction, 0], atol=1e-5)

# --- force susceptibility with dephasing and population decay ---------------
DEPHASING, POP_DECAY, DETUNING = 0.03, 0.01, -0.05


def lorentz_alpha(w):
    return DIPOLE**2 / (GAP - w - 1j * DEPHASING)


def bloch_rates(t, y):
    envelope = PEAK * math.exp(-t * t / (4 * WIDTH**2))
    coherence, population = y[0], y[1]
    return [(1j * DETUNING - DEPHASING) * coherence + 0.5j * DIPOLE * envelope,
            -POP_DECAY * population + DIPOLE * envelope * coherence.imag,
            population * np.exp(1j * OMEGA * t)]


bloch = solve_ivp(bloch_rates, (-8 * WIDTH, 3000.0), np.zeros(3, complex),
                  method="DOP853", rtol=1e-9, atol=1e-13, max_step=5.0)
assert bloch.success
force_bloch = COUPLING * bloch.y[2, -1]
force_formula = spectral_force(lorentz_alpha, GAP + DETUNING, OMEGA, WIDTH, POP_DECAY)
assert abs(force_bloch - force_formula) < 1e-5 * abs(force_formula)

# far from resonance: pure dephasing against lifetime broadening, both in the
# rotating-wave form; the counter-rotating field would raise Re Pi by 25 percent
far = GAP - 2.0 + OMEGA / 2
wing = pi_kernel(lorentz_alpha, far, OMEGA, 0.0)
wing_ratio = wing.imag / wing.real
assert abs(wing_ratio / (2 * DEPHASING / OMEGA) - 1) < 0.01
lifetime = pi_kernel(lorentz_alpha, far, OMEGA, 2 * DEPHASING)
lifetime_ratio = lifetime.imag / lifetime.real
assert abs(lifetime_ratio) < 1e-3

# --- local form: long pulse and slow phonon; comparison with Raman slope ----
step = 1e-4
raman = (gaussian_alpha(LASERS + COUPLING * step)
         - gaussian_alpha(LASERS - COUPLING * step)) / (2 * step)
# a gap lowered by g*u acts like a photon energy raised by g*u
local = local_pi(LASERS, OMEGA)
assert np.allclose(raman.real, local.real, rtol=1e-4)
for laser in LASERS:
    slow, long_pulse = 0.002, 400.0
    average = (spectral_force(gaussian_alpha, laser, slow, long_pulse)
               / pulse_factor(slow, long_pulse))
    target = local_pi(laser, slow)
    assert abs(average - target) < 0.01 * abs(target)


# --- full simulation: optical field, all absorbers, moving mode -------------
def simulate():
    gaps = GAP + np.linspace(-0.7, 0.7, 141)
    weights = np.exp(-(gaps - GAP)**2 / (2 * SPREAD**2))
    weights /= weights.sum()
    n = len(gaps)
    state = np.zeros((len(LASERS), 2 * n + 2), complex)
    state[:, :n] = 1.0                     # all absorbers in the ground state

    def rates(t, y):
        ground, excited = y[:, :n], y[:, n:2 * n]
        drive = (1j * DIPOLE * PEAK * math.exp(-t * t / (4 * WIDTH**2))
                 * np.cos(LASERS * t))[:, None]
        population = (excited.real**2 + excited.imag**2) @ weights
        out = np.empty_like(y)
        out[:, :n] = drive * excited
        out[:, n:2 * n] = (drive * ground
                           - 1j * (gaps - COUPLING * y[:, -2:-1].real) * excited)
        out[:, -2] = y[:, -1]
        out[:, -1] = COUPLING * population / MASS - OMEGA**2 * y[:, -2]
        return out

    dt, start = 0.04, -8 * WIDTH
    steps = int(round((16 * WIDTH + 2 * math.pi / OMEGA) / dt))
    record_t, record_u = [], []
    for k in range(steps):
        t = start + k * dt
        k1 = rates(t, state)
        k2 = rates(t + dt / 2, state + dt / 2 * k1)
        k3 = rates(t + dt / 2, state + dt / 2 * k2)
        k4 = rates(t + dt, state + dt * k3)
        state = state + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        if t + dt > 8 * WIDTH:
            record_t.append(t + dt)
            record_u.append(state[:, -2].real.copy())
    population = (abs(state[:, n:2 * n])**2) @ weights
    return np.array(record_t), np.array(record_u), population


sim_t, sim_u, sim_pop = simulate()
rows = []
for j, laser in enumerate(LASERS):
    shift, c_sim, s_sim = harmonic_fit(sim_t, sim_u[:, j])
    motion_sim = s_sim - 1j * c_sim        # modulus = amplitude, angle = phase
    force = spectral_force(gaussian_alpha, laser, OMEGA, WIDTH)
    motion = force / (MASS * OMEGA)
    # the formula omits the counter-rotating field, below 1 percent here
    assert abs(motion_sim - motion) < 0.02 * abs(motion)
    nu = np.linspace(-4.5, 4.5, 1801) / WIDTH
    pop = np.sum(field_spectrum(nu, WIDTH)**2 * gaussian_alpha(laser + nu).imag)
    pop *= (nu[1] - nu[0]) / (4 * math.pi)
    if laser > 2.6:                        # real absorption is present
        assert abs(sim_pop[j] / pop - 1) < 0.01
        assert abs(shift * MASS * OMEGA**2 / (COUPLING * sim_pop[j]) - 1) < 2e-3
    rows.append((laser, motion_sim, motion, sim_pop[j], pop, shift,
                 force / pulse_factor(OMEGA, WIDTH)))

# transparent: sine; line centre: cosine, although Im(d alpha/du) vanishes
assert abs(rows[0][1].imag) < 0.02 * abs(rows[0][1].real)
assert abs(rows[2][1].imag) > 5 * abs(rows[2][1].real)
assert abs(raman[2].imag) < 1e-6 * abs(raman[2].real)


def degrees(z):
    return math.degrees(math.atan2(z.imag, z.real))


print(f"phonon energy: {OMEGA:.3f} eV; period {2*math.pi/OMEGA*FS:.1f} fs")
print(f"mode mass: {MASS_ME:.0f} electron masses")
print(f"force constant M Omega^2: {MASS*OMEGA**2:.4f} eV/angstrom^2")
print(f"coupling g: {COUPLING:.1f} eV/angstrom; dipole: {DIPOLE:.1f} e angstrom")
print(f"mean gap: {GAP:.1f} eV; spread of gaps: {SPREAD:.1f} eV")
print(f"peak field: {PEAK:.4f} V/angstrom")
print(f"pulse intensity std deviation: {WIDTH:.1f} 1/eV = {WIDTH*FS:.2f} fs")
print(f"pulse spectrum std deviation: {1/(2*WIDTH):.4f} eV")
print(f"finite-pulse factor, formula: {reduction:.5f}")
print(f"  integrated, sine: {kick_fit[2]:.5f}; cosine: {-rise_fit[1]:.5f}")
print("phase phi is defined by u = shift + amplitude*sin(Omega t - phi)")
for j, (laser, m_sim, m, p_sim, p, shift, average) in enumerate(rows):
    print(f"photon energy: {laser:.1f} eV")
    print(f"  Raman derivative R: {raman[j].real:.3f} {raman[j].imag:+.3f}i e^2 angstrom/eV")
    print(f"  local Pi: {local[j].real:.3f} {local[j].imag:+.3f}i e^2 angstrom/eV")
    print(f"  pulse-averaged Pi: {average.real:.3f} {average.imag:+.3f}i e^2 angstrom/eV")
    print(f"  amplitude, simulated: {abs(m_sim):.4e} angstrom")
    print(f"  amplitude, formula: {abs(m):.4e} angstrom")
    print(f"  phase, simulated: {degrees(m_sim):.2f} deg; formula: {degrees(m):.2f} deg")
    print(f"  phase from local Pi: {degrees(local[j]):.2f} deg")
    print(f"  excited fraction, simulated: {p_sim:.3e}; formula: {p:.3e}")
    print(f"  static shift, simulated: {shift:.3e} angstrom")
print(f"amplitude at line centre: {abs(rows[2][1])/BOHR:.4e} bohr")
print(f"decaying step, rate: {KAPPA:.3f} eV; lifetime {FS/KAPPA:.1f} fs")
print(f"  phase of the oscillation: {phase_decay:.2f} deg")
print(f"Lorentzian test, dephasing: {DEPHASING:.3f} eV; decay: {POP_DECAY:.3f} eV")
print(f"  detuning: {DETUNING:.3f} eV")
print(f"  relative error of force: {abs(force_bloch/force_formula-1):.1e}")
print(f"2 eV below the line, rotating-wave Im Pi/Re Pi, pure dephasing: {wing_ratio:.3f}")
print(f"  same, lifetime broadening only: {lifetime_ratio:.1e}")
print("no test failed")
```

Output:

```
phonon energy: 0.020 eV; period 206.8 fs
mode mass: 50000 electron masses
force constant M Omega^2: 2.6247 eV/angstrom^2
coupling g: 1.0 eV/angstrom; dipole: 1.0 e angstrom
mean gap: 3.0 eV; spread of gaps: 0.1 eV
peak field: 0.0020 V/angstrom
pulse intensity std deviation: 20.0 1/eV = 13.16 fs
pulse spectrum std deviation: 0.0250 eV
finite-pulse factor, formula: 0.92312
  integrated, sine: 0.92312; cosine: 0.92312
phase phi is defined by u = shift + amplitude*sin(Omega t - phi)
photon energy: 2.5 eV
  Raman derivative R: 4.623 +0.002i e^2 angstrom/eV
  local Pi: 4.623 +0.005i e^2 angstrom/eV
  pulse-averaged Pi: 4.681 +0.010i e^2 angstrom/eV
  amplitude, simulated: 1.6622e-06 angstrom
  amplitude, formula: 1.6506e-06 angstrom
  phase, simulated: 0.13 deg; formula: 0.13 deg
  phase from local Pi: 0.06 deg
  excited fraction, simulated: 9.458e-09; formula: 9.478e-09
  static shift, simulated: 3.604e-09 angstrom
photon energy: 2.7 eV
  Raman derivative R: 17.950 +4.177i e^2 angstrom/eV
  local Pi: 17.950 +13.923i e^2 angstrom/eV
  pulse-averaged Pi: 18.154 +18.221i e^2 angstrom/eV
  amplitude, simulated: 9.0735e-06 angstrom
  amplitude, formula: 9.0702e-06 angstrom
  phase, simulated: 45.00 deg; formula: 45.11 deg
  phase from local Pi: 37.80 deg
  excited fraction, simulated: 1.761e-05; formula: 1.765e-05
  static shift, simulated: 6.711e-06 angstrom
photon energy: 3.0 eV
  Raman derivative R: -100.000 +0.000i e^2 angstrom/eV
  local Pi: -100.000 +1253.314i e^2 angstrom/eV
  pulse-averaged Pi: -93.823 +1210.185i e^2 angstrom/eV
  amplitude, simulated: 4.2732e-04 angstrom
  amplitude, formula: 4.2804e-04 angstrom
  phase, simulated: 94.40 deg; formula: 94.43 deg
  phase from local Pi: 94.56 deg
  excited fraction, simulated: 1.216e-03; formula: 1.219e-03
  static shift, simulated: 4.635e-04 angstrom
amplitude at line centre: 8.0753e-04 bohr
decaying step, rate: 0.005 eV; lifetime 131.6 fs
  phase of the oscillation: 75.96 deg
Lorentzian test, dephasing: 0.030 eV; decay: 0.010 eV
  detuning: -0.050 eV
  relative error of force: 2.6e-10
2 eV below the line, rotating-wave Im Pi/Re Pi, pure dephasing: 3.002
  same, lifetime broadening only: 1.5e-04
no test failed
```
